# Why a bare proton leaves a closed-shell mean-field target spin-unpolarised: verification in Python

The molecular numbers use the small basis 6-31G, so they illustrate the point and are not converged values.

```python
"""
Result under test: a closed-shell target hit by a bare proton keeps equal
spin-up and spin-down density matrices, P_up(t) = P_dn(t), in an unrestricted
mean-field propagation, provided the Hamiltonian has no spin-dependent term.
A small difference D = P_up - P_dn obeys a linear homogeneous law; it can grow
as exp(gamma t) when the paired state is spin-unstable.
Symbols: h one-electron matrix, eri repulsion integrals, P density matrix of one
spin, F mean-field matrix, M = integral of |n_up - n_dn| in electrons.
All matrices are in an orthonormal basis; atomic units unless a label says else.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from pyscf import gto, dft, scf, df, ao2mo
from pyscf.dft import libxc

BOHR_NM = sc.physical_constants['atomic unit of length'][0] * 1e9
HARTREE_EV = sc.physical_constants['Hartree energy in eV'][0]
TIME_FS = sc.physical_constants['atomic unit of time'][0] * 1e15
VELOCITY_SI = sc.physical_constants['atomic unit of velocity'][0]
ALPHA = sc.fine_structure
XC = 'lda,vwn'


def coulomb_matrices(mol, basis, points, exponent=1e16):
    """Matrices of the potential of a unit Gaussian charge at each point."""
    charges = gto.fakemol_for_charges(np.asarray(points), exponent)
    raw = df.incore.aux_e2(mol, charges, 'int3c2e')
    return np.einsum('pi,pqk,qj->kij', basis, raw, basis, optimize=True)


def density(orbitals):
    return orbitals @ orbitals.conj().T


def propagate(fock, orbitals, n_steps, dt):
    """Exponential midpoint rule; returns density matrices at all times."""
    orbitals = [c.astype(complex) for c in orbitals]
    now = [density(c) for c in orbitals]
    history = [now]
    for k in range(n_steps):
        middle = now
        for _ in range(2):
            new = []
            for f, c in zip(fock(middle, k), orbitals):
                e, u = np.linalg.eigh(f)
                new.append(u @ (np.exp(-1j * e * dt)[:, None]
                                * (u.conj().T @ c)))
            after = [density(c) for c in new]
            middle = [(a + b) / 2 for a, b in zip(now, after)]
        orbitals, now = new, after
        history.append(now)
    return history


class Target:
    """Closed-shell molecule in the local spin-density approximation."""

    def __init__(self, atoms):
        self.mol = gto.M(atom=atoms, basis='6-31g', unit='Bohr', verbose=0)
        mf = dft.RKS(self.mol)
        mf.xc = XC
        mf.grids.atom_grid = (20, 110)
        mf.conv_tol = 1e-12
        mf.kernel()
        assert mf.converged
        s, u = np.linalg.eigh(self.mol.intor('int1e_ovlp'))
        self.basis = (u / np.sqrt(s)) @ u.T
        n = self.n = len(s)
        self.h = self.basis @ mf.get_hcore() @ self.basis
        self.eri = ao2mo.kernel(self.mol, self.basis,
                                compact=False).reshape(n * n, n * n)
        self.w = mf.grids.weights
        self.points = mf.grids.coords
        self.ao = self.mol.eval_gto('GTOval', self.points) @ self.basis
        self.levels = (u * np.sqrt(s)) @ u.T @ mf.mo_coeff
        self.n_occ = self.mol.nelectron // 2
        self.occupied = self.levels[:, :self.n_occ]

    def rho(self, p):
        return np.sum((self.ao @ p.real) * self.ao, axis=1)

    def hartree(self, p):
        return (self.eri @ p.real.ravel()).reshape(self.n, self.n)

    def on_grid(self, v):
        return self.ao.T @ ((self.w * v)[:, None] * self.ao)

    def focks(self, dens, field, spin_term=0.0, carried_up=0.0):
        rho = (self.rho(dens[0]) + carried_up, self.rho(dens[1]))
        v = libxc.eval_xc(XC, rho, spin=1, deriv=1)[1][0]
        common = self.h + field + self.hartree(dens[0] + dens[1])
        return [common + spin_term + self.on_grid(v[:, 0]),
                common - spin_term + self.on_grid(v[:, 1])]

    def restricted_fock(self, dens, field):
        total = 2 * dens[0]
        v = libxc.eval_xc(XC, self.rho(total), spin=0, deriv=1)[1][0]
        return [self.h + field + self.hartree(total)
                + self.on_grid(np.asarray(v).ravel())]

    def energy(self, dens):
        total = (dens[0] + dens[1]).real
        rho = (self.rho(dens[0]), self.rho(dens[1]))
        exc = libxc.eval_xc(XC, rho, spin=1, deriv=1)[0]
        return (np.sum(total * (self.h + self.hartree(total) / 2))
                + np.sum(self.w * exc * (rho[0] + rho[1])))

    def spin_integral(self, dens):
        return np.sum(self.w * np.abs(self.rho(dens[0] - dens[1])))


# ---------------- collision data ----------------
energy_keV = 100.0
impact_nm = 0.10
bond_nm = 0.148
half_track = 12.0
speed_SI = np.sqrt(2 * energy_keV * 1e3 * sc.e / sc.m_p)
speed = speed_SI / VELOCITY_SI
impact = impact_nm / BOHR_NM


def track(n_steps, y, z=0.0):
    x = -half_track + 2 * half_track * (np.arange(n_steps) + 0.5) / n_steps
    return np.column_stack([x, np.full(n_steps, y), np.full(n_steps, z)])


duration = 2 * half_track / speed
N_FINE, N_COARSE = 150, 75
dt_fine, dt_coarse = duration / N_FINE, duration / N_COARSE

a = bond_nm / BOHR_NM / np.sqrt(3)
corners = [(a, a, a), (a, -a, -a), (-a, a, -a), (-a, -a, a)]
silane_atoms = [('Si', (0.0, 0.0, 0.0))] + [('H', c) for c in corners]
silane = Target(silane_atoms)
grid_electrons = np.sum(silane.w * 2 * silane.rho(density(silane.occupied)))
assert abs(grid_electrons - silane.mol.nelectron) < 0.05
start_up = silane.occupied
rng = np.random.default_rng(7)
size = (silane.n_occ, silane.n_occ)
mixing = np.linalg.qr(rng.normal(size=size) + 1j * rng.normal(size=size))[0]
start_dn = start_up @ mixing
orbital_difference = np.linalg.norm(start_up - start_dn)
assert orbital_difference > 0.5

# the moving point charge agrees with the direct nuclear-attraction integral
fine_points = track(N_FINE, impact)
field_fine = -coulomb_matrices(silane.mol, silane.basis, fine_points)
with silane.mol.with_rinv_origin(fine_points[60]):
    direct = silane.basis @ silane.mol.intor('int1e_rinv') @ silane.basis
assert np.allclose(-field_fine[60], direct, atol=1e-6)

# ---------------- bare proton, unrestricted ----------------
run = propagate(lambda p, k: silane.focks(p, field_fine[k]),
                [start_up, start_dn], N_FINE, dt_fine)
M_bare = max(silane.spin_integral(p) for p in run)
assert M_bare < 1e-9
gain = silane.energy(run[-1]) - silane.energy(run[0])
totals = [p[0] + p[1] for p in run]
work = -sum(np.sum(field_fine[k] * (totals[k + 1] - totals[k]).real)
            for k in range(N_FINE))
assert gain > 0 and abs(gain - work) < 0.02 * gain
promoted = (silane.mol.nelectron
            - np.sum(density(start_up) * totals[-1].real))
assert promoted > 0.01

# ---------------- coarser step and separate restricted run ----------------
coarse_points = track(N_COARSE, impact)
field_coarse = -coulomb_matrices(silane.mol, silane.basis, coarse_points)


def coarse_run(down, **extra):
    return propagate(lambda p, k: silane.focks(p, field_coarse[k], **extra),
                     [start_up, down], N_COARSE, dt_coarse)


coarse = coarse_run(start_dn)
gain_coarse = silane.energy(coarse[-1]) - silane.energy(coarse[0])
assert abs(gain_coarse - gain) < 0.05 * gain
restricted = propagate(
    lambda p, k: silane.restricted_fock(p, field_coarse[k]),
    [start_up], N_COARSE, dt_coarse)
restricted_gap = max(np.abs(2 * r[0] - u[0] - u[1]).max()
                     for r, u in zip(restricted, coarse))
assert restricted_gap < 1e-7

# ---------------- small seeded spin difference: linear law ----------------
seeds, seed_start, seed_end = (1e-4, 1e-3), [], []
for angle in seeds:
    down = start_up.copy()
    down[:, -1] = (np.cos(angle) * start_up[:, -1]
                   + np.sin(angle) * silane.levels[:, silane.n_occ])
    seeded = coarse_run(down)
    seed_start.append(np.linalg.norm(seeded[0][0] - seeded[0][1]))
    seed_end.append(np.linalg.norm(seeded[-1][0] - seeded[-1][1]))
assert abs(seed_end[1] / seed_end[0] / 10 - 1) < 0.02

# ---------------- uniform Zeeman field: phases only ----------------
zeeman = 0.05
uniform = coarse_run(start_dn, spin_term=zeeman * np.eye(silane.n))
M_uniform = max(silane.spin_integral(p) for p in uniform)
assert M_uniform < 1e-9

# ---------------- projectile with a frozen spin-up electron ----------------
cloud = 2 * 8 / (9 * np.pi)   # density exponent of best one-Gaussian H atom
field_atom = field_coarse + coulomb_matrices(
    silane.mol, silane.basis, coarse_points, cloud)


def carried_density(k):
    r2 = np.sum((silane.points - coarse_points[k])**2, axis=1)
    return (cloud / np.pi)**1.5 * np.exp(-cloud * r2)


atom_run = propagate(
    lambda p, k: silane.focks(p, field_atom[k],
                              carried_up=carried_density(k)),
    [start_up, start_dn], N_COARSE, dt_coarse)
M_atom = silane.spin_integral(atom_run[-1])
assert M_atom > 1e-4

# ---------------- neglected spin-dependent terms ----------------
# sign and size of the spin-orbit integral are fixed on a single p shell
shell = gto.M(atom='H 0 0 0', basis={'H': [[1, [1.0, 1.0]]]}, spin=1,
              verbose=0)
element = shell.intor('int1e_prinvxp', comp=3)[2][0, 1]
inverse_cube = (quad(lambda r: r * np.exp(-2 * r * r), 0, 10)[0]
                / quad(lambda r: r**4 * np.exp(-2 * r * r), 0, 10)[0])
assert abs(abs(element) / inverse_cube - 1) < 1e-6
with silane.mol.with_rinv_origin((0.0, 0.0, 0.0)):
    r_cross_grad = (np.sign(element) * silane.basis
                    @ silane.mol.intor('int1e_prinvxp', comp=3)[2]
                    @ silane.basis)
spin_orbit = ALPHA**2 / 4 * 14 * (-1j) * r_cross_grad
shift = 1e-3
plus = coulomb_matrices(silane.mol, silane.basis,
                        fine_points + [0, shift, 0])
minus = coulomb_matrices(silane.mol, silane.basis,
                         fine_points - [0, shift, 0])
magnetic = ALPHA**2 * speed / 2 * (plus - minus) / (2 * shift)
ground = silane.focks([density(start_up)] * 2, 0.0)[0]
so_start = [np.linalg.eigh(ground + s * spin_orbit)[1][:, :silane.n_occ]
            for s in (1, -1)]
relativistic = propagate(
    lambda p, k: silane.focks(p, field_fine[k],
                              spin_term=spin_orbit + magnetic[k]),
    so_start, N_FINE, dt_fine)
M_rel_start = silane.spin_integral(relativistic[0])
M_rel = max(silane.spin_integral(p) for p in relativistic)
assert M_rel_start < 1e-9 and 1e-8 < M_rel < 0.05
top = silane.levels[:, silane.n_occ - 3:silane.n_occ]
so_top_eV = HARTREE_EV * np.abs(
    np.linalg.eigvalsh(top.T @ spin_orbit @ top)).max()
field_T = sc.mu_0 / (4 * np.pi) * sc.e * speed_SI / (impact_nm * 1e-9)**2
zeeman_eV = sc.physical_constants['Bohr magneton in eV/T'][0] * field_T

# ---------------- wider basis: functions along the track ----------------
wide = Target(silane_atoms
              + [('ghost-H', (x, impact, 0.0)) for x in (-3.0, 0.0, 3.0)])
field_wide = -coulomb_matrices(wide.mol, wide.basis, fine_points)
wide_run = propagate(lambda p, k: wide.focks(p, field_wide[k]),
                     [wide.occupied, wide.occupied @ mixing],
                     N_FINE, dt_fine)
M_wide = max(wide.spin_integral(p) for p in wide_run)
gain_wide = wide.energy(wide_run[-1]) - wide.energy(wide_run[0])
assert M_wide < 1e-9 and gain_wide > 0

# ---------------- stretched H2: growth rate of a spin difference -----------
h2_nm = 0.20
h2 = gto.M(atom=[('H', (0, 0, 0)), ('H', (0, 0, h2_nm / BOHR_NM))],
           basis='6-31g', unit='Bohr', verbose=0)
rhf = scf.RHF(h2)
rhf.conv_tol = 1e-13
rhf.kernel()
assert rhf.converged
mo, level = rhf.mo_coeff, rhf.mo_energy
m = len(level)
h_mo = mo.T @ rhf.get_hcore() @ mo
g = ao2mo.kernel(h2, mo, compact=False).reshape(m, m, m, m)


def hf_focks(dens, k):
    j = np.einsum('pqrs,sr->pq', g, dens[0] + dens[1])
    return [h_mo + j - np.einsum('prsq,rs->pq', g, p) for p in dens]


A = np.diag(level[1:] - level[0]) - g[0, 0, 1:, 1:]
B = -g[0, 1:, 0, 1:]
squares = np.linalg.eigvals((A - B) @ (A + B)).real
assert squares.min() < 0
gamma_formula = np.sqrt(-squares.min())
seed = 1e-8
up0 = np.eye(m)[:, :1]
dn0 = np.cos(seed) * up0 + np.sin(seed) * np.eye(m)[:, 1:2]
dt_h2 = 0.1
h2_run = propagate(hf_focks, [up0, dn0], 2500, dt_h2)
size_D = np.array([np.linalg.norm(p[0] - p[1]) for p in h2_run])
assert size_D.max() > 1e-3
i1, i2 = np.argmax(size_D > 1e-6), np.argmax(size_D > 1e-3)
gamma_run = np.log(size_D[i2] / size_D[i1]) / ((i2 - i1) * dt_h2)
assert abs(gamma_run / gamma_formula - 1) < 0.02
unpaired = max(np.abs(np.linalg.eigvalsh(p[0] - p[1])).sum() / 2
               for p in h2_run)
assert unpaired > 0.1
rounding_time = np.log(1e-2 / 1e-16) / gamma_formula

# ---------------- stretched H2: full configuration interaction -------------
one = np.eye(m)
H0 = (np.kron(h_mo, one) + np.kron(one, h_mo)
      + g.transpose(0, 2, 1, 3).reshape(m * m, m * m))
states = np.linalg.eigh(H0)[1]


def spin_matrices(vector):
    c = vector.reshape(m, m)          # row: up electron, column: down electron
    return c @ c.conj().T, c.T @ c.conj()


h2_impact_nm = 0.05
h2_field = -coulomb_matrices(h2, mo, track(N_FINE, h2_impact_nm / BOHR_NM))
psi = states[:, 0].astype(complex)
natural_before = np.linalg.eigvalsh(sum(spin_matrices(psi)))[::-1]
ci_spin = 0.0
for v in h2_field:
    e, u = np.linalg.eigh(H0 + np.kron(v, one) + np.kron(one, v))
    psi = u @ (np.exp(-1j * e * dt_fine) * (u.T @ psi))
    p_up, p_dn = spin_matrices(psi)
    ci_spin = max(ci_spin, np.linalg.norm(p_up - p_dn))
natural_after = np.linalg.eigvalsh(p_up + p_dn)[::-1]
excited = 1 - abs(states[:, 0] @ psi)**2
assert ci_spin < 1e-10 and excited > 1e-3
p_up, p_dn = spin_matrices((states[:, 0] + states[:, 1]) / np.sqrt(2))
mixed_spin = np.abs(np.linalg.eigvalsh(p_up - p_dn)).sum() / 2
assert mixed_spin > 0.5

# ---------------- other neglected effects ----------------
deflection = 14 / (energy_keV * 1e3 / HARTREE_EV * impact)
mass_H = sc.m_p + sc.m_e
thermal_nm = (np.sqrt(3 * sc.k * 300 / mass_H)
              * duration * TIME_FS * 1e-15 * 1e9)

print("SILANE, LSDA (Slater exchange + VWN), 6-31G, fixed nuclei")
print(f"proton energy                          {energy_keV:.0f} keV")
print(f"proton speed                           {speed_SI:.3e} m/s")
print(f"proton speed                           {speed:.3f} atomic units")
print(f"distance of track from Si nucleus      {impact_nm:.2f} nm")
print(f"Si-H bond length                       {bond_nm:.3f} nm")
print(f"track length                           {2*half_track*BOHR_NM:.3f} nm")
print(f"duration                               {duration*TIME_FS:.4f} fs")
print(f"time step                              {dt_fine*TIME_FS:.5f} fs")
print(f"basis functions / electrons            {silane.n} / "
      f"{silane.mol.nelectron}")
print(f"electrons counted on the grid          {grid_electrons:.4f}")
print(f"norm of initial orbital difference     {orbital_difference:.3f}")
print(f"largest M, bare proton                 {M_bare:.1e} electrons")
print(f"electrons promoted at end of track     {promoted:.4f}")
print(f"energy gained by the electrons         {gain*HARTREE_EV:.3f} eV")
print(f"work done by the proton field          {work*HARTREE_EV:.3f} eV")
print(f"energy gained, doubled time step       "
      f"{gain_coarse*HARTREE_EV:.3f} eV")
print(f"restricted minus unrestricted density  {restricted_gap:.1e} (max)")
for s, b, e in zip(seeds, seed_start, seed_end):
    print(f"seed angle {s:.0e} rad: |D| start, end   {b:.4e}, {e:.4e}")
print(f"uniform Zeeman shift (+ up, - down)    {zeeman*HARTREE_EV:.3f} eV")
print(f"largest M, uniform Zeeman field        {M_uniform:.1e} electrons")
print(f"final M, projectile with up electron   {M_atom:.4f} electrons")
print("NEGLECTED EFFECTS IN THE SILANE EXAMPLE")
print(f"magnetic field of proton at Si         {field_T:.2f} T")
print(f"Zeeman energy in that field            {zeeman_eV:.2e} eV")
print(f"spin-orbit shift, top 3 levels, bare Z {so_top_eV:.2e} eV")
print(f"M at start with both terms             {M_rel_start:.1e} electrons")
print(f"largest M with both terms (collinear)  {M_rel:.2e} electrons")
print(f"deflection by unscreened Si nucleus    {deflection*1e3:.2f} mrad")
print(f"energy gain / proton energy            "
      f"{gain*HARTREE_EV/(energy_keV*1e3):.2e}")
print(f"thermal path, free H atom at 300 K     {thermal_nm:.1e} nm")
print(f"basis functions with track functions   {wide.n}")
print(f"energy gained, wider basis             "
      f"{gain_wide*HARTREE_EV:.3f} eV")
print(f"largest M, wider basis                 {M_wide:.1e} electrons")
print("STRETCHED H2, HARTREE-FOCK AND FULL CI, 6-31G")
print(f"bond length                            {h2_nm:.2f} nm")
print(f"lowest eigenvalue of (A-B)(A+B)        {squares.min():.5f} hartree^2")
print(f"growth rate, formula                   "
      f"{gamma_formula/TIME_FS:.4f} 1/fs")
print(f"growth rate, propagation               {gamma_run/TIME_FS:.4f} 1/fs")
print(f"seed angle                             {seed:.0e} rad")
print(f"largest unpaired up population (UHF)   {unpaired:.3f} electrons")
print(f"time for growth from 1e-16 to 1e-2     "
      f"{rounding_time*TIME_FS:.2f} fs")
print(f"full CI: distance of track from atom 1 {h2_impact_nm:.2f} nm")
print(f"full CI: excitation probability        {excited:.4f}")
print(f"full CI: largest |P_up - P_dn|         {ci_spin:.1e}")
print(f"full CI: two top occupations before    "
      f"{natural_before[0]:.4f}, {natural_before[1]:.4f}")
print(f"full CI: two top occupations after     "
      f"{natural_after[0]:.4f}, {natural_after[1]:.4f}")
print(f"real singlet+triplet sum: unpaired up  {mixed_spin:.3f} electrons")
print("finished without a failed check")
```

Output:

```
SILANE, LSDA (Slater exchange + VWN), 6-31G, fixed nuclei
proton energy                          100 keV
proton speed                           4.377e+06 m/s
proton speed                           2.001 atomic units
distance of track from Si nucleus      0.10 nm
Si-H bond length                       0.148 nm
track length                           1.270 nm
duration                               0.2902 fs
time step                              0.00193 fs
basis functions / electrons            21 / 18
electrons counted on the grid          18.0031
norm of initial orbital difference     4.723
largest M, bare proton                 1.6e-13 electrons
electrons promoted at end of track     0.5280
energy gained by the electrons         8.450 eV
work done by the proton field          8.451 eV
energy gained, doubled time step       8.439 eV
restricted minus unrestricted density  5.9e-14 (max)
seed angle 1e-04 rad: |D| start, end   1.4142e-04, 1.3752e-04
seed angle 1e-03 rad: |D| start, end   1.4142e-03, 1.3751e-03
uniform Zeeman shift (+ up, - down)    1.361 eV
largest M, uniform Zeeman field        9.7e-14 electrons
final M, projectile with up electron   0.0734 electrons
NEGLECTED EFFECTS IN THE SILANE EXAMPLE
magnetic field of proton at Si         7.01 T
Zeeman energy in that field            4.06e-04 eV
spin-orbit shift, top 3 levels, bare Z 6.97e-03 eV
M at start with both terms             0.0e+00 electrons
largest M with both terms (collinear)  2.51e-03 electrons
deflection by unscreened Si nucleus    2.02 mrad
energy gain / proton energy            8.45e-05
thermal path, free H atom at 300 K     7.9e-04 nm
basis functions with track functions   27
energy gained, wider basis             21.218 eV
largest M, wider basis                 1.1e-13 electrons
STRETCHED H2, HARTREE-FOCK AND FULL CI, 6-31G
bond length                            0.20 nm
lowest eigenvalue of (A-B)(A+B)        -0.02629 hartree^2
growth rate, formula                   6.7028 1/fs
growth rate, propagation               6.7065 1/fs
seed angle                             1e-08 rad
largest unpaired up population (UHF)   1.000 electrons
time for growth from 1e-16 to 1e-2     4.81 fs
full CI: distance of track from atom 1 0.05 nm
full CI: excitation probability        0.1316
full CI: largest |P_up - P_dn|         2.6e-14
full CI: two top occupations before    1.5459, 0.4540
full CI: two top occupations after     1.6633, 0.3346
real singlet+triplet sum: unpaired up  0.958 electrons
finished without a failed check
```
